# Overall Driving Force and the Two Half-Reactions of Atomic Layer Deposition: verification in Python

```python
# Result under test: in a two-dose deposition cycle the overall free energy
# fixes only the SUM of the two half-reaction free energies. The intermediate
# surface decides the split and can suppress growth in spite of a large
# overall driving force.
#   dose A: OH-site + ML2 -> ligand-site + HL
#   dose B: ligand-site + H2O -> OH-site + MO(film) + HL
# With w = -(dG_A + dG_B)/kT and d = (dG_A - dG_B)/kT, long doses deposit
#   growth = sinh(w/2) / (cosh(w/2) + cosh(d/2))   film units per site and cycle,
# provided that each dose runs only its own exchange. HL could also reverse the
# other half-reaction: in dose A it would turn OH-sites into ligand-sites without
# adding metal, in dose B it would strip bound metal as ML2. The model leaves out
# both side reactions, which can lower growth strongly where HL is present.
# All free energies are in eV per site or molecule, at gas pressures held fixed
# throughout each dose. HL has the same pressure as the reactant unless hl_ratio
# lowers it. Where HL comes only from the surface and is swept out, a longer dose
# can carry an uphill exchange further than this formula gives.
# The model parameters are round choices and describe no named material.
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

temperature = 500.0
kT = const.k * temperature / const.e
attempt_rate = const.k * temperature / const.h
dose_time = 1.0

# Reference levels; only reaction differences have physical meaning.
G_OH, MU_ML2, MU_H2O, MU_HL = -0.4, 0.3, -0.2, -0.1
G_FILM = -0.7


def half_reactions(g_ligand, g_film=G_FILM):
    """Free energies of the two half-reactions from the species levels."""
    dg_a = g_ligand + MU_HL - G_OH - MU_ML2
    dg_b = G_OH + g_film + MU_HL - g_ligand - MU_H2O
    return dg_a, dg_b


def lattice_coverage(g_ligand, dose, g_film=G_FILM, hl_ratio=1.0, sites=6):
    """Mean ligand coverage from an explicit sum over all configurations."""
    mu_hl = MU_HL + kT * np.log(hl_ratio)
    if dose == "A":
        level = {0: G_OH, 1: g_ligand - MU_ML2 + mu_hl}
    else:
        level = {0: G_OH + g_film - MU_H2O + mu_hl, 1: g_ligand}
    configurations = list(product((0, 1), repeat=sites))
    energy = np.array([sum(level[s] for s in c) for c in configurations])
    weight = np.exp(-(energy - energy.min()) / kT)
    filled = np.array([sum(c) for c in configurations]) / sites
    return float(np.sum(weight * filled) / np.sum(weight))


def lattice_growth(g_ligand, g_film=G_FILM):
    return (lattice_coverage(g_ligand, "A", g_film)
            - lattice_coverage(g_ligand, "B", g_film))


def growth_formula(dg_a, dg_b):
    w, d = -(dg_a + dg_b) / kT, (dg_a - dg_b) / kT
    return np.sinh(w / 2) / (np.cosh(w / 2) + np.cosh(d / 2))


def finite_dose_formula(dg_a, dg_b, barrier_a, barrier_b):
    """Return steady growth per cycle and uptake in the very first dose A."""
    k_a = attempt_rate * np.exp(-barrier_a / kT)
    k_b = attempt_rate * np.exp(-barrier_b / kT)
    e_a = np.exp(-k_a * (1 + np.exp(dg_a / kT)) * dose_time)
    e_b = np.exp(-k_b * (1 + np.exp(dg_b / kT)) * dose_time)
    steady = (growth_formula(dg_a, dg_b) * (1 - e_a) * (1 - e_b)
              / (1 - e_a * e_b))
    first = (1 - e_a) / (1 + np.exp(dg_a / kT))
    return steady, first


def simulate_cycles(g_ligand, barrier_a, barrier_b, cycles=60):
    """Propagate site populations and count net reaction events per dose."""
    # Saddle levels fix the forward and the reverse rate separately.
    saddle_a = G_OH + MU_ML2 + barrier_a
    saddle_b = g_ligand + MU_H2O + barrier_b

    def rate(saddle, start):
        return attempt_rate * np.exp(-(saddle - start) / kT)

    fa = rate(saddle_a, G_OH + MU_ML2)
    ra = rate(saddle_a, g_ligand + MU_HL)
    fb = rate(saddle_b, g_ligand + MU_H2O)
    rb = rate(saddle_b, G_OH + G_FILM + MU_HL)
    # State vector: OH population, ligand population, net event counter.
    step_a = expm(dose_time * np.array([[-fa, ra, 0], [fa, -ra, 0], [fa, -ra, 0]]))
    step_b = expm(dose_time * np.array([[-rb, fb, 0], [rb, -fb, 0], [-rb, fb, 0]]))
    populations = np.array([1.0, 0.0])
    history = []
    for _ in range(cycles):
        after_a = step_a @ np.append(populations, 0.0)
        after_b = step_b @ np.append(after_a[:2], 0.0)
        populations = after_b[:2]
        history.append((after_a[2], after_b[2]))
    return history[0][0], history[-1][0], history[-1][1]


# Coverages and long-dose growth: configuration sums against closed formulas.
for g_ligand in (-1.2, -0.93, -0.5, -0.04, 0.2):
    dg_a, dg_b = half_reactions(g_ligand)
    assert np.isclose(lattice_coverage(g_ligand, "A"),
                      1 / (1 + np.exp(dg_a / kT)), rtol=1e-9)
    assert np.isclose(lattice_coverage(g_ligand, "B"),
                      1 / (1 + np.exp(-dg_b / kT)), rtol=1e-9)
    assert np.isclose(lattice_growth(g_ligand), growth_formula(dg_a, dg_b),
                      rtol=1e-8)

# Driving free energy at given coverage: one more exchange on a large lattice.
dg_a_test = half_reactions(0.2)[0]


def lattice_free_energy(n, sites):
    log_ways = gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
    return n * (0.2 + MU_HL - MU_ML2) + (sites - n) * G_OH - kT * log_ways


def exchange_free_energy(theta, sites):
    n = int(round(theta * sites))
    return (lattice_free_energy(n + 1, sites)
            - lattice_free_energy(n - 1, sites)) / 2


for theta in (0.01, 0.3, 0.8):
    # The finite-lattice error falls as 1/sites, so two sizes remove it.
    infinite_limit = (2 * exchange_free_energy(theta, 2_000_000)
                      - exchange_free_energy(theta, 1_000_000))
    expected = dg_a_test + kT * np.log(theta / (1 - theta))
    # Rounding in the large log-factorials remains well below this tolerance.
    assert abs(infinite_limit - expected) < 1e-6

# Cases: ligand-site level, forward barrier of A, forward barrier of B.
cases = {
    "balanced": (-0.5, 1.0, 1.0),
    "A opposed": (0.2, 1.0, 1.0),
    "B trapped": (-1.2, 1.0, 1.0),
    "B slow": (-0.5, 1.0, 1.6),
    "both slowish": (-0.5, 1.3, 1.3),
}
results = {}
for name, (g_ligand, barrier_a, barrier_b) in cases.items():
    dg_a, dg_b = half_reactions(g_ligand)
    first, metal, hydrolysis = simulate_cycles(g_ligand, barrier_a, barrier_b)
    steady_formula, first_formula = finite_dose_formula(
        dg_a, dg_b, barrier_a, barrier_b)
    assert np.isclose(metal, steady_formula, rtol=1e-5)
    assert np.isclose(hydrolysis, metal, rtol=1e-5)
    assert np.isclose(first, first_formula, rtol=1e-5)
    results[name] = (dg_a, dg_b, barrier_a, barrier_b, first, metal)

total = sum(half_reactions(-0.5))
assert results["A opposed"][5] < 0.02 and results["B trapped"][5] < 0.02
assert results["A opposed"][4] < 0.02 and results["B trapped"][4] > 0.98
assert results["B slow"][5] < 0.01 and results["balanced"][5] > 0.99

# Best intermediate level, searched numerically for a weak driving force.
weak_total = -0.2
weak_film = G_FILM + weak_total - total
search = minimize_scalar(lambda g: -lattice_growth(g, weak_film),
                         bounds=(-0.6, 0.4), method="bounded",
                         options={"xatol": 1e-8})
weak_best_level = half_reactions(search.x, weak_film)[0]
weak_best_growth = -search.fun
assert abs(weak_best_level - weak_total / 2) < 1e-5
assert np.isclose(weak_best_growth, np.tanh(-weak_total / (4 * kT)), rtol=1e-8)

# Range of intermediate levels that allows a demanded growth per cycle.
target = 0.9
w = -total / kT
half_width = kT * np.arccosh(np.sinh(w / 2) / target - np.cosh(w / 2))
window = (total / 2 - half_width, total / 2 + half_width)
low = brentq(lambda g: lattice_growth(g) - target, -1.2, -0.5, xtol=1e-12)
high = brentq(lambda g: lattice_growth(g) - target, -0.5, 0.2, xtol=1e-12)
assert np.allclose([half_reactions(low)[0], half_reactions(high)[0]],
                   window, atol=1e-8)

# Smallest overall driving force that permits the demanded growth at all.
least_drive = 4 * kT * np.arctanh(target)


def best_growth(drive):
    film = G_FILM - drive - total
    found = minimize_scalar(lambda g: -lattice_growth(g, film),
                            bounds=(-0.8, 0.4), method="bounded",
                            options={"xatol": 1e-8})
    return -found.fun


numerical_drive = brentq(lambda x: best_growth(x) - target, 0.1, 0.5, xtol=1e-10)
assert abs(numerical_drive - least_drive) < 1e-6

# Byproduct removal: HL-to-reactant ratio that brings an uphill half-reaction to
# the target conversion. Growth recovers with it only if HL in the other dose
# does not reverse this half-reaction.
uphill = half_reactions(0.2)[0]
needed_ratio = np.exp(-uphill / kT) * (1 - target) / target
swept_a = lattice_coverage(0.2, "A", hl_ratio=needed_ratio)
swept_b = lattice_coverage(-1.2, "B", hl_ratio=needed_ratio)
assert abs(swept_a - target) < 1e-8
assert abs(swept_b - (1 - target)) < 1e-8
swept_dg_a = uphill + kT * np.log(needed_ratio)
swept_total = total + kT * np.log(needed_ratio)
swept_growth = swept_a - lattice_coverage(0.2, "B")

ev_to_kj = const.e * const.N_A / 1000
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"attempt rate kT/h: {attempt_rate:.4e} 1/s")
print(f"dose time: {dose_time:.1f} s")
print(f"overall free energy: {total:.3f} eV = {total * ev_to_kj:.1f} kJ/mol")
print(f"w = -dG_tot/kT: {w:.3f} (no unit)")
for name, (dg_a, dg_b, bar_a, bar_b, first, steady) in results.items():
    print(f"[{name}] dG_A, dG_B: {dg_a:.2f}, {dg_b:.2f} eV")
    print(f"  barriers A, B: {bar_a:.1f}, {bar_b:.1f} eV")
    rate_a = attempt_rate * np.exp(-bar_a / kT)
    rate_b = attempt_rate * np.exp(-bar_b / kT)
    print(f"  forward rates A, B: {rate_a:.3e}, {rate_b:.3e} 1/s")
    print(f"  first dose A uptake: {first:.5f} per site")
    print(f"  steady growth: {steady:.3e} film units/site/cycle")
for name in ("balanced", "A opposed", "B trapped"):
    level = cases[name][0]
    print(f"[{name}] equilibrium coverage after A, B: "
          f"{lattice_coverage(level, 'A'):.6f}, {lattice_coverage(level, 'B'):.6f}")
print(f"weak overall free energy: {weak_total:.2f} eV")
print(f"  best intermediate level: {weak_best_level:.4f} eV")
print(f"  best growth: {weak_best_growth:.4f} film units/site/cycle")
print(f"demanded growth: {target:.2f} film units/site/cycle")
print(f"  allowed dG_A: {window[0]:.4f} to {window[1]:.4f} eV")
print(f"  least overall driving force: {least_drive:.4f} eV")
print(f"HL/reactant pressure ratio for 90% conversion: {needed_ratio:.3e}")
print(f"  dG_A after sweeping (A opposed): {swept_dg_a:.4f} eV")
print(f"  summed dG at these dose pressures: {swept_total:.4f} eV")
print(f"  long-dose growth without HL side reactions: {swept_growth:.4f} film units/site/cycle")
print(f"  ligand left after swept dose B (B trapped): {swept_b:.4f} per site")
print("all assertions hold")
```

Running it gives:

```
temperature: 500 K
thermal energy kT: 0.04309 eV
attempt rate kT/h: 1.0418e+13 1/s
dose time: 1.0 s
overall free energy: -1.000 eV = -96.5 kJ/mol
w = -dG_tot/kT: 23.209 (no unit)
[balanced] dG_A, dG_B: -0.50, -0.50 eV
  barriers A, B: 1.0, 1.0 eV
  forward rates A, B: 8.674e+02, 8.674e+02 1/s
  first dose A uptake: 0.99999 per site
  steady growth: 1.000e+00 film units/site/cycle
[A opposed] dG_A, dG_B: 0.20, -1.20 eV
  barriers A, B: 1.0, 1.0 eV
  forward rates A, B: 8.674e+02, 8.674e+02 1/s
  first dose A uptake: 0.00955 per site
  steady growth: 9.548e-03 film units/site/cycle
[B trapped] dG_A, dG_B: -1.20, 0.20 eV
  barriers A, B: 1.0, 1.0 eV
  forward rates A, B: 8.674e+02, 8.674e+02 1/s
  first dose A uptake: 1.00000 per site
  steady growth: 9.548e-03 film units/site/cycle
[B slow] dG_A, dG_B: -0.50, -0.50 eV
  barriers A, B: 1.0, 1.6 eV
  forward rates A, B: 8.674e+02, 7.772e-04 1/s
  first dose A uptake: 0.99999 per site
  steady growth: 7.768e-04 film units/site/cycle
[both slowish] dG_A, dG_B: -0.50, -0.50 eV
  barriers A, B: 1.3, 1.3 eV
  forward rates A, B: 8.211e-01, 8.211e-01 1/s
  first dose A uptake: 0.56003 per site
  steady growth: 3.889e-01 film units/site/cycle
[balanced] equilibrium coverage after A, B: 0.999991, 0.000009
[A opposed] equilibrium coverage after A, B: 0.009548, 0.000000
[B trapped] equilibrium coverage after A, B: 1.000000, 0.990452
weak overall free energy: -0.20 eV
  best intermediate level: -0.1000 eV
  best growth: 0.8212 film units/site/cycle
demanded growth: 0.90 film units/site/cycle
  allowed dG_A: -0.9053 to -0.0947 eV
  least overall driving force: 0.2537 eV
HL/reactant pressure ratio for 90% conversion: 1.071e-03
  dG_A after sweeping (A opposed): -0.0947 eV
  summed dG at these dose pressures: -1.2947 eV
  long-dose growth without HL side reactions: 0.9000 film units/site/cycle
  ligand left after swept dose B (B trapped): 0.1000 per site
all assertions hold
```
